# Core-hole setting and suboxide populations from fitted silicon 2p spectra

## The form that linearity and symmetry impose

A silicon 2p spectrum of an oxidized surface is fitted with five components, Si$^0$ to Si$^{4+}$. Their energies are held at assumed chemical shifts, which may come from an electronic-structure calculation. Let $a_k$ be the true area of component $k=0,\dots,4$, and let its assumed position be wrong by $\delta_k$ (assumed minus true). How wrong are the fitted areas $\hat a_j$?

Much of the answer follows without calculation. A least-squares fit in which no constraint acts is linear in the data, so the bias is linear in the true areas. If $a_k=0$, the other components still reproduce the spectrum, whatever position is assumed for component $k$, so $\delta_k$ alone causes no bias. To first order, therefore,

$$\hat a_j-a_j=\sum_k M_{jk}\,a_k\,\delta_k ,$$

where $M$ is an inverse energy that depends on line shapes and spacings, not on the areas.

Symmetry adds a second statement. The overlap of a line with a copy of itself displaced by $\delta$ equals the overlap for $-\delta$, since the two copies can be exchanged. An isolated line therefore has no first-order bias. The first-order effect comes from overlap with neighbours.

## What the core-hole setting supplies

A calculation of core-level shifts must settle how much of an electron is removed from the core: none, half or one. Let $E(x)$ be the total energy with $x$ electrons removed from the 2p shell of one atom and transferred to a common reference level. The binding energy is $E(1)-E(0)$. In density-functional theory, $E'(x)$ is the reference level minus the core orbital energy at that occupation (Janak's theorem).

With no hole, the orbital energy gives $E'(0)$. Taylor expansion about zero shows what is missing:

$$E(1)-E(0)=E'(0)+\tfrac12E''(0)+\tfrac16E'''(0)+\dots$$

With half a hole, expand about $x=\tfrac12$. The even terms cancel between the two ends, and the odd terms double:

$$E(1)-E(0)=2\left[\tfrac12E'(\tfrac12)+\tfrac16\cdot\tfrac18E'''(\tfrac12)+\dots\right]=E'(\tfrac12)+\tfrac1{24}E'''(\tfrac12)+\dots$$

A chemical shift is the binding energy at the oxidized atom minus that at a substrate atom. Writing $\Delta_k$ for this difference between sites, the leading errors are

$$\delta_k^{\rm no\ hole}=-\tfrac12\Delta_kE''(0),\qquad \delta_k^{\rm half\ hole}=-\tfrac1{24}\Delta_kE'''(\tfrac12).$$

The curvature $E''$ contains the screening of the hole. It need not cancel between silicon and oxide, which screen differently. A full-hole total-energy difference has no such expansion error, but it keeps the errors of the functional, the structure and the finite cell. All of them enter the fit as $\delta_k$.

## Doublets and their overlaps

Let $E$ now denote binding energy measured from the substrate 2p$_{3/2}$ line. Each component is a doublet of unit area, with splitting $\Delta$ and area ratio $2:1$:

$$D_k(E)=\tfrac23\,g(E-s_k;\sigma_k^2)+\tfrac13\,g(E-s_k-\Delta;\sigma_k^2),$$

where $g(x;v)=e^{-x^2/2v}/\sqrt{2\pi v}$. The 2p$_{1/2}$ line lies at higher binding energy. The background is assumed to be removed and the widths known. The equations hold in any consistent units, atomic units included; energies below are in eV.

The product integral of two Gaussians is a convolution, in which variances add. Put $x=s_i-s_j$ and $v=\sigma_i^2+\sigma_j^2$. The two like pairs of lines carry weight $\tfrac49+\tfrac19=\tfrac59$ and each unlike pair $\tfrac29$, so

$$G_{ij}=\int D_iD_j\,dE=\tfrac59g(x;v)+\tfrac29\left[g(x-\Delta;v)+g(x+\Delta;v)\right].$$

The bias also needs the overlap with a shift derivative, $B_{ij}=\int D_i\,\partial D_j/\partial s_j\,dE$. Since $\partial x/\partial s_j=-1$ and $-g'(x)=xg(x)/v$,

$$B_{ij}=\frac1v\left\{\tfrac59xg(x;v)+\tfrac29\left[(x-\Delta)g(x-\Delta;v)+(x+\Delta)g(x+\Delta;v)\right]\right\}.$$

For $i=j$, $x=0$ and the last two terms cancel: $B_{kk}=0$, as the symmetry argument requires.

## The nonnegative fit

With equal weights on a fine energy grid, the squared misfit to a spectrum $y$ is, apart from a constant and a factor, 

$$Q(a)=\tfrac12a^TGa-h^Ta,\qquad h_i=\int D_i\,y\,dE,\qquad a_k\ge0.$$

The form $v^TGv=\int(\sum_kv_kD_k)^2dE$ is positive unless the doublets are linearly dependent, which these five are not. So $Q$ is strictly convex and has one minimum. Define $w=h-Ga$, the downhill slope. At the minimum a positive area has $w_k=0$. A zero area has $w_k\le0$, since otherwise raising it would lower $Q$. Convexity makes these conditions sufficient.

The active-set algorithm finds this point:

1. Start with all areas zero and no component free.
2. If no fixed component has $w_k>0$, stop. Otherwise free the one with the largest $w_k$.
3. Minimize $Q$ over the free components without constraint; call the result $z$.
4. If all free $z_k$ are positive, accept $z$ and return to 2.
5. Otherwise move from $a$ towards $z$ until the first area reaches zero, fix that component, and return to 3.

The newly freed area does start upwards. Put $p=z-a$. Since $z$ is optimal on the free set, $w=Gp$ there, and $w^Tp=p^TGp>0$. The previous free components have $w=0$, so the new one must have $p>0$. The first move thus has nonzero length and lowers $Q$; later moves in the same round do not raise it. Each accepted point is the minimum on its free set and has a lower $Q$ than the one before, so no set recurs. There are finitely many sets, and the algorithm ends.

## From a shift error to an area error

Let $\tilde D_k$ be the doublet at the assumed position, $\tilde G_{ij}=\int\tilde D_i\tilde D_j\,dE$ and $C_{ij}=\int\tilde D_iD_j\,dE$. For noise-free data $y=\sum_ja_jD_j$ we have $h=Ca$. If no constraint acts,

$$\hat a-a=\tilde G^{-1}Ca-a=\tilde G^{-1}(C-\tilde G)a .$$

This holds for shift errors of any size. For small errors, $D_j-\tilde D_j=-\delta_j\,\partial D_j/\partial s_j$, so $(C-\tilde G)_{ij}=-B_{ij}\delta_j$. The remaining factor can be taken at zero error:

$$\hat a_j-a_j=\sum_kS_{jk}\delta_k,\qquad S_{jk}=-(G^{-1}B)_{jk}\,a_k .$$

This is the form found at the start, with $M=-G^{-1}B$.

For an isolated line, $\hat a/a=K(\delta)/K(0)$, where $K(\delta)=\int D(E)D(E-\delta)\,dE$. Integration by parts gives $K''(0)=-\int D'^2dE$, hence

$$\frac{\hat a}{a}=1-\frac{\delta^2}{2}\,\frac{\int D'^2dE}{\int D^2dE}+O(\delta^4).$$

## From areas to populations

Suppose that the suboxide atoms are uniformly mixed in $n$ layers above the substrate, each with the silicon spacing $d$ and attenuation length $\lambda$. Emission is along the normal, and cross-sections are equal. Put $q=e^{-d/\lambda}$, and let $c$ be the transmission of the oxide above. With areas measured in signals of one unattenuated monolayer, geometric sums give

$$A=a_1+a_2+a_3=c\,\frac{1-q^n}{1-q},\qquad a_0=c\,\frac{q^n}{1-q}.$$

Then $1+A/a_0=q^{-n}$, and $c$ has cancelled. Taking the logarithm,

$$n=\frac{\lambda}{d}\ln\left(1+\frac A{a_0}\right),\qquad N_k=n\,\frac{a_k}{A}\quad(k=1,2,3).$$

The formula is exact for full layers and an interpolation between them: a true 1.5 layers, with one layer half filled, is read as 1.45 or 1.55 depending on whether that layer is shared with substrate or with oxide. Small area errors carry over by the product rule:

$$dN_k=n\left(\frac{da_k}{A}-\frac{a_k\,dA}{A^2}\right)+\frac{a_k}{A}\,dn,\qquad dn=\frac\lambda d\,\frac{dA-(A/a_0)\,da_0}{a_0+A}.$$

Inserting $da_j=\sum_kS_{jk}\delta_k$ gives a table $T_{jk}=\partial N_j/\partial\delta_k$.

## A worked spectrum

The example is Si(100) under 0.5 nm of oxide. The shifts are 0, 1.0, 1.8, 2.6 and 3.8 eV, the full widths at half maximum 0.35, 0.45, 0.60, 0.75 and 1.15 eV, and the splitting 0.60 eV. Attenuation lengths are 0.35 nm in silicon and 0.70 nm in oxide. All are rough typical values. The chosen populations are 0.5, 0.6 and 0.9 monolayer (ML) of Si$^{1+}$, Si$^{2+}$ and Si$^{3+}$. One ML is $6.78\times10^{14}$ cm$^{-2}$, two atoms per squared lattice constant.

The layer sums give areas 0.701, 0.205, 0.247 and 0.370 for Si$^0$ to Si$^{3+}$. An oxide with 22.05 silicon atoms per nm$^3$ gives 1.162 for Si$^{4+}$. Inverting, with $d=0.1358$ nm,

$$n=\frac{0.35}{0.1358}\ln\left(1+\frac{0.822}{0.701}\right)=2.00\ \text{ML},$$

the sum of the chosen populations. The sensitivities $T_{jk}$, in ML per eV, are:

| | $s_1$ | $s_2$ | $s_3$ | $s_4$ |
|---|---|---|---|---|
| Si$^{1+}$ | 0.10 | 0.47 | −0.27 | 0.06 |
| Si$^{2+}$ | −0.65 | 0.09 | 0.90 | −0.69 |
| Si$^{3+}$ | 0.15 | −0.60 | −0.35 | 1.57 |

The largest entry joins the Si$^{4+}$ shift to the Si$^{3+}$ population. If the oxide line is assumed too high in binding energy, its true low-energy flank is left uncovered, and Si$^{3+}$ fills it. The factor $a_k$ makes this serious, since Si$^{4+}$ has the largest area. As long as both are held fixed, an accurate oxide shift thus matters more to the Si$^{3+}$ population than an accurate Si$^{3+}$ shift. The last column grows with oxide thickness: its Si$^{3+}$ entry is 0.80 under 0.3 nm of oxide, where the Si$^{2+}$ entry for $s_3$ (0.90) becomes the largest, and 4.8 under 1.0 nm. The table holds for equal weights. With Poisson weights, at the count levels given below, the largest entry becomes 1.49 and the Si$^{1+}$ entry for $s_1$ changes sign, to −0.16.

Take an error of +0.1 eV in $s_3$ alone. The linear law predicts $0.600+0.1\times0.899=0.690$ ML of Si$^{2+}$. A complete refit gives 0.683 ML, or $4.63\times10^{14}$ cm$^{-2}$, about 14% above the true value. The same error would cost an isolated Si$^{3+}$ doublet 1.4% of its area. For +0.1 eV in $s_4$, the refit raises Si$^{3+}$ from 0.900 to 1.043 ML, against 1.057 ML from the linear law.

## When a component vanishes

The linear law ends where an area reaches zero. Suppose that Si$^{1+}$ is assumed too high by $t$ and Si$^{3+}$ too low by $t$. The fit then lacks intensity on the outer flanks of the suboxide region and has too much in the middle, so Si$^{2+}$ shrinks. Root finding on the unconstrained fit puts its disappearance at $t=0.404$ eV; the linear law gives 0.390 eV.

At $t=0.5045$ eV the unconstrained Si$^{2+}$ area is −0.117, with 0.171 for Si$^{1+}$ and 0.521 for Si$^{3+}$. The nonnegative fit sets Si$^{2+}$ to zero and refits the others, to 0.123 and 0.443. Replacing the negative area by zero without refitting would leave both above these least-squares values. The populations from the nonnegative fit are 0.32, 0 and 1.17 ML. A zero population from such a fit is therefore no proof that the state is absent: here 0.6 ML was present. An error this large does show in the misfit: in the terms of the next section it adds about 44,000 to chi-square at 20,000 peak counts and about 440 at 200.

## Does the misfit reveal the error?

Let the spectrum peak at 20,000 counts above a known flat background of 1,000. Propagating Poisson noise through the fit gives standard errors of 0.003 to 0.004 ML. The bias of 0.083 ML in Si$^{2+}$ found above is some twenty times larger, and longer counting does not reduce it.

Longer counting does expose it. Dividing the squared misfit of the noise-free fit by the expected counts, and summing over the 241 grid points, gives the chi-square that the wrong shift adds: about 900 for the +0.1 eV error in $s_3$. Noise alone makes chi-square fluctuate by about $\sqrt{2(241-5)}=21.7$.

Now divide signal and background by 100. The added chi-square falls in proportion, to 9, and is lost in the fluctuation. The standard errors rise tenfold; that of Si$^{2+}$ becomes 0.038 ML, still less than half of its bias. In this regime an acceptable total chi-square does not vouch for the shifts. A directed test still sees the error: in a Poisson-weighted fit, releasing $s_3$ alone lowers chi-square by about 10 for one parameter and locates $s_3$ to about 0.03 eV, provided the line shapes are right. At high counts a poor fit says that something in the model is wrong, but not what: line shape and background add to the misfit too.

## Choosing the setting

**Set the accuracy from the populations wanted.** If the four shifts have independent errors of standard deviation $u$, their variances add, and the rms bias is $u(\sum_{k=1}^4T_{jk}^2)^{1/2}$. For Si$^{3+}$ and $u=0.05$ eV this is

$$0.05\sqrt{0.148^2+0.601^2+0.348^2+1.567^2}=0.086\ \text{ML}.$$

For Si$^{1+}$ and Si$^{2+}$ it is 0.028 and 0.065 ML. Refitting with 2,500 random sets of shifts gives 0.029, 0.065 and 0.088 ML, or 0.19, 0.44 and $0.60\times10^{14}$ cm$^{-2}$, so the linear budget serves at this level. To hold Si$^{3+}$ to 0.05 ML in this example, the shifts must be good to $0.05/1.72=0.03$ eV.

**Compare hole occupations before trusting one.** The half-hole result minus the no-hole result estimates the screening term $\tfrac12\Delta_kE''$; the full-hole energy difference minus the half-hole result estimates $\tfrac1{24}\Delta_kE'''$. Multiply each difference by $T$. If the population change is below the accuracy wanted, the expansion error of the cheaper setting does not matter. If not, use the full-hole difference, and converge it with cell size. Agreement between occupations says nothing about the functional. For the 2p shift of SiF$_4$ relative to SiH$_4$ in a small basis (6-31G*, not converged), the half-hole and full-hole LDA values differ by 0.05 eV, while the full-hole value moves by about 0.3 eV between LDA and PBE0. The functional must be varied as well. If all shifts are held fixed, begin with the one that has the largest entry, here the Si$^{4+}$ shift; under a thinner oxide another shift can take its place. That line is also the one the spectrum locates best among the oxidized states: with correct line shapes, its fitted position has a standard error of about 0.001 eV at 20,000 peak counts and 0.014 eV at 200. Fitting $s_4$ instead of fixing it lowers the rms bias for $u=0.05$ eV in the other three shifts to 0.027, 0.050 and 0.037 ML, and $s_2$ then governs Si$^{3+}$.

**Treat the substrate reference separately.** An error in the computed substrate level moves all four shifts together, so the entries of each row add with their signs. A common error of +0.05 eV changes the populations by +0.018, −0.017 and +0.038 ML, less than the independent budget. Misplacing the measured energy zero is different, because the Si$^0$ component moves too. Shifting all five positions by +0.05 eV lowers Si$^{1+}$ by 0.051 ML in the linear law. The narrow substrate line makes this case markedly nonlinear: a refit gives −0.035 ML for +0.05 eV and +0.068 ML for −0.05 eV. The zero should be located from the sharp substrate line before the shifts are held fixed.

**Average over sites.** Atoms of one oxidation state have different surroundings and shifts. Let their shifts be $s_k+\epsilon$, with averages in angle brackets. Their summed line is

$$D_k+\langle\epsilon\rangle\frac{\partial D_k}{\partial s_k}+\tfrac12\langle\epsilon^2\rangle\frac{\partial^2D_k}{\partial s_k^2}+\dots$$

Using the mean shift removes the first-order term, provided each site is weighted by its share of the signal. If the Si$^{4+}$ shift rises linearly by 0.6 eV from the interface to the surface of the 0.5 nm oxide, the unweighted mean lies 0.04 eV too low and costs Si$^{3+}$ 0.06 ML. For a Gaussian, $\partial g/\partial v=\tfrac12g''$, so the next term is a broadening: add the variance of the computed shifts to $\sigma_k^2$, unless the assumed width already contains this spread, as a width taken from measured spectra does. One calculated atom per oxidation state supplies neither number.

## How far a real interface departs from the model

The example lies in the regime of synchrotron photoemission with low-energy photoelectrons, where attenuation lengths are a few tenths of a nanometre. Its 2 ML of suboxide is the right rough size for Si(100)/SiO$_2$, towards the high side. Eight neglected effects were put into the synthetic data, one at a time, and the original fit repeated with correct shifts.

At the sizes chosen here, the assumption of uniform mixing costs most; the ranking depends on those sizes. If Si$^{3+}$ lies on top and Si$^{1+}$ deepest, the inferred populations change by −0.10, −0.08 and +0.17 ML. A Si$^{3+}$ cross-section 20% higher adds 0.15 ML to Si$^{3+}$, and 25% higher adds 0.19 ML. Near 130 eV photon energy, where these attenuation lengths apply, reported cross-sections relative to Si$^0$ are much larger, about 1.0, 1.1, 1.7 and 2.2 for Si$^{1+}$ to Si$^{4+}$. Ignoring such ratios adds about 0.5 ML to Si$^{3+}$ and outweighs every other item; including them raises the Si$^{3+}$ sensitivity to $s_4$ to about 2.1 ML per eV. A lifetime width of 0.08 eV, added to the Gaussian widths and omitted from the fit, adds 0.07, 0.02 and 0.08 ML; if the total widths are kept at the assumed values, it adds 0.05, 0.02 and 0.03 ML. If 10% of the substrate signal is shifted by 0.25 eV to higher binding energy, as strained silicon below the interface might be, Si$^{1+}$ gains 0.07 ML; for the opposite shift it gains less than 0.01 ML, and Si$^{2+}$ and Si$^{3+}$ gain 0.02 and 0.03 ML. Suboxide widths and the Si$^{4+}$ width 10% larger than assumed add 0.05 ML to Si$^{3+}$, a partial cancellation: the Si$^{4+}$ width alone adds 0.07 ML. A true silicon attenuation length 10% above the assumed one lowers all three populations by 9%. A branching ratio of 0.55 instead of 0.50, or a leftover background step of 1% of the peak, changes each by less than 0.01 ML; a flat leftover of 1% of the peak adds 0.014 ML to Si$^{1+}$.

Several of these match or exceed the bias from shift errors of 0.05 eV. Refining the core-hole calculation much below that level improves the populations only if line shape, depth profile and cross-sections are known equally well.
